**Arrhenius slope of subthreshold current with a drifting barrier**

For a current I = A(T) exp(−Φ(T)/kT) at fixed gate voltage, the Arrhenius slope is E_A = Φ − T dΦ/dT + kT d ln A/d ln T. Here Φ is the lowest channel subband measured from the source Fermi level, and A is the prefactor. The program computes a reference current for a model 4H-SiC MOSFET from numerical neutrality, charge quadrature and integration over the quasi-Fermi level. It asserts that the slope of this current agrees with the closed formula within 2 meV at 325, 400 and 450 K, and that the current itself agrees within 3% at 400 K. At 400 K the barrier is 0.582 eV, the raw slope 0.792 eV and the prefactor-corrected slope 0.680 eV, which is the zero-temperature intercept of the tangent to Φ(T). When the gate voltage follows the drift so that Φ stays fixed, the corrected slope returns 0.582 eV, also asserted. The model barrier at 10 K is 0.630 eV, and the program asserts that the curvature of Φ(T) accounts for the difference between the tangent intercepts at 400 K and 10 K. The material parameters are rough typical values, and the last printed lines size uncertain or neglected effects.

## Numerical check

```python
"""Arrhenius slope of MOSFET subthreshold current with a drifting barrier.

Result under test, for I = A(T) exp(-Phi(T)/kT) at fixed gate voltage:
    E_A = -d ln I / d(1/kT) = Phi - T dPhi/dT + kT d ln A / d ln T
so the prefactor-corrected slope is the T = 0 intercept of the TANGENT to Phi(T),
not Phi at the measurement temperature, nor in general the true barrier at 0 K.
Phi: lowest channel subband minus source Fermi level; phi: surface band edge
minus source Fermi level; B: band-edge energy that sets the depletion potential
psi_d = B - phi; c_d, c_it: depletion and trap capacitance over oxide capacitance.
Internal units: eV, V, nm, elementary charge. Material values are rough.
The reference current comes from numerical neutrality, charge quadrature and
integration over the quasi-Fermi level; the formulas are closed expressions.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit
from scipy.linalg import eigh_tridiagonal
from scipy.integrate import trapezoid

K = sc.k / sc.e                                   # eV/K
EPS0 = sc.epsilon_0 / sc.e * 1e-9                 # e/(V nm)
HB = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # hbar^2/2m0, eV nm^2

# Rough 4H-SiC MOSFET parameters
EG0, VAR_A, VAR_B = 3.30, 6.5e-4, 1300.0          # gap at 0 K and its T law
EPS = 9.7 * EPS0
TOX = 50.0
COX = 3.9 * EPS0 / TOX
NA = 1e17 * 1e-21
NV300 = 2.5e19 * 1e-21
EACC, GACC = 0.20, 4.0                            # acceptor depth, degeneracy
DIT, DELTA = 5e11 * 1e-14, 1.0                    # traps over DELTA below Ec
M0, SHARE = 0.40, 0.5                             # gate minus affinity; Ec share
MZ, MD, VALLEYS = 0.33, np.sqrt(0.58 * 0.31), 3
MU300, MEXP = 40.0, 1.0
WL, VDS, VG, T0 = 100.0, 1.0, 4.3, 400.0
AIRY = -ai_zeros(12)[0]
DOS2D = VALLEYS * MD / (2 * np.pi * HB)           # states/(eV nm^2), with spin


def gap(T):
    return EG0 - VAR_A * T**2 / (T + VAR_B)


def gap_slope(T):
    return -VAR_A * (T**2 + 2 * VAR_B * T) / (T + VAR_B)**2


def levels(field):
    return AIRY * (HB / MZ)**(1 / 3) * field**(2 / 3)


def closed(T, vg=VG, share=SHARE, dit=DIT):
    """Closed-form barrier, its temperature slope and related quantities."""
    kt = K * T
    nv = NV300 * (T / 300)**1.5
    n1 = nv * np.exp(-EACC / kt) / GACC
    p = 2 * NA / (1 + np.sqrt(1 + 4 * NA / n1))
    x = p / NA
    B = gap(T) - kt * (np.log(nv) + np.log(NA) - 2 * np.log(p) + x)
    B_tangent = gap(T) - T * gap_slope(T) + 1.5 * x * kt - (1 - x) * EACC
    dB = (B - B_tangent) / T
    cit = dit / COX
    a = 1 + cit
    gam = np.sqrt(2 * EPS * NA) / COX
    M = M0 + share * (gap(T) - EG0)
    rhs = vg - M - cit * DELTA + a * B
    s = (-gam + np.sqrt(gam**2 + 4 * a * rhs)) / (2 * a)
    psi, phi = s**2, B - s**2
    cd = gam / (2 * s)
    n = 1 + cd + cit
    field = np.sqrt(2 * NA * psi / EPS)
    E = levels(field)
    dphi = (share * gap_slope(T) + cd * dB) / n
    dPhi = dphi + E[0] / (3 * psi) * (dB - dphi)
    w = np.exp(-(E - E[0]) / kt)
    S = w.sum()
    return dict(Phi=phi + E[0], dPhi=dPhi, phi=phi, E0=E[0], psi=psi, cd=cd,
                cit=cit, n=n, field=field, S=S, x=x, M=M,
                exc=((E - E[0]) * w).sum() / S,
                dPhidV=-(1 - E[0] / (3 * psi)) / n)


def nodes(number):
    x, w = np.polynomial.legendre.leggauss(number)
    return (x + 1) / 2, w / 2


XQ, WQ = nodes(100)
XV, WV = nodes(40)


def current(T, vg=VG):
    """Reference current in A from numerical charge and current integrals."""
    kt = K * T
    nv = NV300 * (T / 300)**1.5

    def neutrality(z):
        return nv * np.exp(-z / kt) - NA / (1 + GACC * np.exp((EACC - z) / kt))
    zeta = brentq(neutrality, 0.0, 1.0, xtol=1e-14)
    p0 = nv * np.exp(-zeta / kt)
    ec_bulk = gap(T) - zeta
    M = M0 + SHARE * (gap(T) - EG0)

    def surface_field(edge):
        psi = ec_bulk - edge
        u = psi * XQ
        rho = NA / (1 + GACC * np.exp((EACC - zeta - u) / kt))
        rho = rho - p0 * np.exp(-u / kt)
        return np.sqrt(2 / EPS * psi * (WQ @ rho))

    def gate_error(edge, v):
        traps = DIT * DELTA * (WQ @ expit((DELTA * XQ - edge - v) / kt))
        return M - edge + (EPS * surface_field(edge) + traps) / COX - vg

    total = 0.0
    for xv, wv in zip(XV, WV):
        v = VDS * xv
        edge = brentq(gate_error, -0.5, 2.0, args=(v,), xtol=1e-13)
        E = levels(surface_field(edge))
        sheet = DOS2D * kt * np.log1p(np.exp(-(edge + v + E) / kt)).sum()
        total += VDS * wv * sheet
    mobility = MU300 * (T / 300)**MEXP * 1e14     # nm^2/(V s)
    return sc.e * WL * mobility * total


def local_slope(log_function, T, h=1.0):
    up, down = log_function(T + h), log_function(T - h)
    return (up - down) / (1 / (K * (T - h)) - 1 / (K * (T + h)))


def log_current(T):
    return np.log(current(T))


# Local slope of the reference current against the closed result
for T in (325.0, 400.0, 450.0):
    c = closed(T)
    predicted = c['Phi'] - T * c['dPhi'] + (2 + MEXP) * K * T + c['exc']
    # neglected drifts of level gaps and capacitance ratio are below 2 meV
    assert abs(local_slope(log_current, T) - predicted) < 2e-3
    numeric = (closed(T + 0.5)['Phi'] - closed(T - 0.5)['Phi'])
    assert abs(numeric - c['dPhi']) < 1e-6

c = closed(T0)
kt = K * T0
Phi, tangent = c['Phi'], c['Phi'] - T0 * c['dPhi']
raw = local_slope(log_current, T0)
pref = (2 + MEXP) * kt + c['exc']
corrected = raw - pref
assert abs(corrected - tangent) < 2e-3
assert abs(corrected - Phi) > 0.05                # the naive reading fails

# Absolute current and the inflated apparent prefactor
I0 = current(T0)
A = (sc.e * WL * MU300 * (T0 / 300)**MEXP * 1e14 * kt * DOS2D * kt * c['S']
     * c['n'] / (1 + c['cd']))
I_closed = A * np.exp(-Phi / kt)
assert abs(I_closed / I0 - 1) < 0.03              # level shift along channel ~1%
inflation = np.exp(np.log(I0) + corrected / kt - np.log(A))
assert abs(np.log(inflation) + c['dPhi'] / K) < 0.1


# Gate voltage that keeps the barrier fixed
def v_barrier(T):
    return brentq(lambda v: closed(T, v)['Phi'] - Phi, 3.0, 6.0, xtol=1e-13)


drift_barrier = (v_barrier(T0 + 1) - v_barrier(T0 - 1)) / 2
assert abs(-c['dPhidV'] * drift_barrier - c['dPhi']) < 2e-6
tracked = local_slope(lambda T: np.log(current(T, v_barrier(T))), T0)
assert abs(tracked - pref - Phi) < 3e-3


# Gate voltage that keeps the current fixed
def v_current(T):
    return brentq(lambda v: np.log(current(T, v) / I0), VG - 0.05, VG + 0.05,
                  xtol=1e-10)


drift_current = (v_current(T0 + 1) - v_current(T0 - 1)) / 2
dlnI_dV = np.log(current(T0, VG + 0.002) / current(T0, VG - 0.002)) / 0.004
from_drift = -T0 * kt * dlnI_dV * drift_current
assert abs(from_drift - raw) < 1e-3

# Finite temperature window
Tw = np.linspace(350, 450, 11)
beta = 1 / (K * Tw)
lnI = np.array([log_current(T) for T in Tw])
fit = np.polyfit(beta, lnI, 1)
residual = np.max(np.abs(lnI - np.polyval(fit, beta)))
reduced = lnI - (2 + MEXP) * np.log(Tw) - np.log([closed(T)['S'] for T in Tw])
fit_corrected = -np.polyfit(beta, reduced, 1)[0]
assert residual < 0.05
assert abs(fit_corrected - tangent) < 5e-3        # curvature inside the window

# Curvature makes the tangent intercept differ from the low-T barrier
Tg = np.arange(9.0, 402.0)
Pg = np.array([closed(T)['Phi'] for T in Tg])
second = Pg[2:] - 2 * Pg[1:-1] + Pg[:-2]
curvature = -trapezoid(Tg[1:-1] * second, Tg[1:-1])
cold = closed(10.0)
cold_tangent = cold['Phi'] - 10.0 * cold['dPhi']
assert abs(tangent - cold_tangent - curvature) < 5e-4

# Lowest level in the curved depletion potential
h = 0.02
z = h * np.arange(1, 1501)
potential = c['field'] * z - NA * z**2 / (2 * EPS)
E0_curved = eigh_tridiagonal(2 * HB / MZ / h**2 + potential,
                             -HB / MZ / h**2 * np.ones(len(z) - 1),
                             eigvals_only=True, select='i',
                             select_range=(0, 0))[0]
assert abs(E0_curved - c['E0']) < 3e-3

# Sizes of uncertain or neglected effects
sigma = 0.030
xh, wh = np.polynomial.hermite.hermgauss(40)


def log_patchy(T):
    return np.log(wh @ np.exp(-np.sqrt(2) * sigma * xh / (K * T))
                  / np.sqrt(np.pi))


patch_slope = local_slope(log_patchy, T0)
patch_barrier = -kt * log_patchy(T0)
assert abs(patch_slope + sigma**2 / kt) < 1e-4
second_min = 0.12
second_term = second_min * expit(-second_min / kt)
hot = closed(450.0)
free_ratio = (DOS2D * K * 450 * hot['S'] * np.exp(-hot['Phi'] / (K * 450))
              / (EPS * hot['field']))
assert free_ratio < 1e-3
ox_field = (VG - c['M'] + c['phi']) / TOX
ox_barrier, ox_mass = 2.7, 0.42
tunnel = -4 / 3 * np.sqrt(ox_barrier**3 * ox_mass / HB) / ox_field / np.log(10)


def drift_term(**kw):
    return -T0 * closed(T0, **kw)['dPhi']


print(f"Inputs: gate {VG} V, drain {VDS} V, W/L {WL:.0f}, T {T0:.0f} K")
print(f"Oxide {TOX:.0f} nm; doping {NA*1e21:.1e} cm^-3; traps {DIT*1e14:.1e} /cm2eV")
print(f"Trap band depth {DELTA:.1f} eV; acceptor depth {EACC:.2f} eV, g {GACC:.0f}")
print(f"Gap law: {EG0:.2f} eV, {VAR_A:.1e} eV/K, {VAR_B:.0f} K")
print(f"Permittivities: SiC 9.7, oxide {COX*TOX/EPS0:.1f}")
print(f"Valence density at 300 K: {NV300*1e21:.1e} cm^-3")
print(f"Gate work function minus affinity at 0 K: {M0:.2f} eV")
print(f"Share of gap narrowing in conduction edge: {SHARE:.1f}")
print(f"Masses: normal {MZ:.2f}, in-plane {MD:.3f} m0; valleys {VALLEYS}")
print(f"Mobility at 300 K: {MU300:.0f} cm2/Vs; exponent m {MEXP:.0f}")
print(f"kT at 400 K: {kt:.5f} eV")
print(f"Gap at 400 K: {gap(T0):.4f} eV; slope {gap_slope(T0)*1e3:.4f} meV/K")
print(f"Ionized bulk acceptor fraction: {c['x']:.3f}")
print(f"Depletion potential: {c['psi']:.4f} V")
print(f"Depletion width: {np.sqrt(2*EPS*c['psi']/NA):.1f} nm")
print(f"Surface field: {c['field']*10:.3f} MV/cm")
print(f"c_d {c['cd']:.4f}, c_it {c['cit']:.4f}, n {c['n']:.4f}")
print(f"Surface band edge phi: {c['phi']:.4f} eV")
print(f"Lowest subband E0: {c['E0']:.4f} eV")
for T in (350.0, 400.0, 450.0):
    print(f"Barrier Phi at {T:.0f} K: {closed(T)['Phi']:.4f} eV")
print(f"Barrier slope at 400 K: {c['dPhi']*1e3:.4f} meV/K")
print(f"Drift term -T dPhi/dT: {drift_term():.4f} eV")
print(f"Tangent intercept at 0 K: {tangent:.4f} eV")
print(f"Raw Arrhenius slope, reference current: {raw:.4f} eV")
print(f"Power-law prefactor term: {(2+MEXP)*kt:.4f} eV")
print(f"Mean subband excitation: {c['exc']:.4f} eV")
print(f"Corrected slope: {corrected:.4f} eV")
print(f"Current: reference {I0:.3e} A, closed formula {I_closed:.3e} A")
print(f"Apparent prefactor inflation: {inflation:.2f}")
print(f"Constant-barrier gate drift: {drift_barrier*1e3:.3f} mV/K")
print(f"Corrected slope with gate tracking barrier: {tracked-pref:.4f} eV")
print(f"Constant-current gate drift: {drift_current*1e3:.3f} mV/K")
print(f"Slope from constant-current drift: {from_drift:.4f} eV")
print(f"Subthreshold swing: {np.log(10)/dlnI_dV*1e3:.1f} mV/decade")
print(f"Fit 350-450 K: raw {-fit[0]:.4f}, corrected {fit_corrected:.4f} eV")
print(f"Largest fit residual in ln I: {residual:.4f}")
print(f"Model barrier at 10 K: {cold['Phi']:.4f} eV")
print(f"Tangent intercept minus 10 K barrier: {tangent-cold['Phi']:.4f} eV")
print(f"Curvature integral 10-400 K: {curvature:.4f} eV")
print(f"Mobility exponent changed by 1: slope shift {kt:.4f} eV")
print(f"Drift term, edge share 0 / 1: {drift_term(share=0.):.4f} / "
      f"{drift_term(share=1.):.4f} eV")
print(f"Drift term, trap density doubled: {drift_term(dit=2*DIT):.4f} eV")
print(f"Fluctuations {sigma*1e3:.0f} meV rms: slope shift {patch_slope:.4f} eV")
print(f"Same fluctuations: effective barrier shift {patch_barrier:.4f} eV")
print(f"Second minimum at {second_min:.2f} eV: slope shift {second_term:.4f} eV")
print(f"Free/depletion charge at 450 K: {free_ratio:.2e}")
print(f"Well curvature: E0 shift {(E0_curved-c['E0'])*1e3:.2f} meV")
print(f"Oxide field: {ox_field*10:.3f} MV/cm")
print(f"Oxide tunnelling, {ox_barrier} eV, {ox_mass} m0: log10 P {tunnel:.0f}")
print("PASS")
```

It prints:

```
Inputs: gate 4.3 V, drain 1.0 V, W/L 100, T 400 K
Oxide 50 nm; doping 1.0e+17 cm^-3; traps 5.0e+11 /cm2eV
Trap band depth 1.0 eV; acceptor depth 0.20 eV, g 4
Gap law: 3.30 eV, 6.5e-04 eV/K, 1300 K
Permittivities: SiC 9.7, oxide 3.9
Valence density at 300 K: 2.5e+19 cm^-3
Gate work function minus affinity at 0 K: 0.40 eV
Share of gap narrowing in conduction edge: 0.5
Masses: normal 0.33, in-plane 0.424 m0; valleys 3
Mobility at 300 K: 40 cm2/Vs; exponent m 1
kT at 400 K: 0.03447 eV
Gap at 400 K: 3.2388 eV; slope -0.2699 meV/K
Ionized bulk acceptor fraction: 0.413
Depletion potential: 2.4873 V
Depletion width: 163.3 nm
Surface field: 0.305 MV/cm
c_d 0.7615, c_it 1.1599, n 2.9215
Surface band edge phi: 0.4712 eV
Lowest subband E0: 0.1110 eV
Barrier Phi at 350 K: 0.5935 eV
Barrier Phi at 400 K: 0.5822 eV
Barrier Phi at 450 K: 0.5691 eV
Barrier slope at 400 K: -0.2440 meV/K
Drift term -T dPhi/dT: 0.0976 eV
Tangent intercept at 0 K: 0.6798 eV
Raw Arrhenius slope, reference current: 0.7922 eV
Power-law prefactor term: 0.1034 eV
Mean subband excitation: 0.0090 eV
Corrected slope: 0.6798 eV
Current: reference 4.521e-11 A, closed formula 4.565e-11 A
Apparent prefactor inflation: 16.79
Constant-barrier gate drift: -0.724 mV/K
Corrected slope with gate tracking barrier: 0.5822 eV
Constant-current gate drift: -5.873 mV/K
Slope from constant-current drift: 0.7922 eV
Subthreshold swing: 235.4 mV/decade
Fit 350-450 K: raw 0.7899, corrected 0.6785 eV
Largest fit residual in ln I: 0.0337
Model barrier at 10 K: 0.6304 eV
Tangent intercept minus 10 K barrier: 0.0494 eV
Curvature integral 10-400 K: 0.0491 eV
Mobility exponent changed by 1: slope shift 0.0345 eV
Drift term, edge share 0 / 1: 0.0795 / 0.1157 eV
Drift term, trap density doubled: 0.0725 eV
Fluctuations 30 meV rms: slope shift -0.0261 eV
Same fluctuations: effective barrier shift -0.0131 eV
Second minimum at 0.12 eV: slope shift 0.0036 eV
Free/depletion charge at 450 K: 6.14e-06
Well curvature: E0 shift -0.67 meV
Oxide field: 0.880 MV/cm
Oxide tunnelling, 2.7 eV, 0.42 m0: log10 P -97
PASS
```
